# Choosing the pupil grid for an FFT defocus calculation: test program

```python
"""Pupil grid for FFT defocus.
Result under test: with paraxial pupil phase -pi*lambda*z*f^2 and pupil
spacing 1/L, neighbouring samples differ by less than pi if L > 2*|z|*NA.
Symbols: lambda wavelength, z defocus distance, NA numerical aperture,
f spatial frequency (|f| <= NA/lambda), L image-cell width, W via diameter.
All lengths are in um, all frequencies in 1/um; the medium is air.
Clear-field intensity is 1. The object is one isolated round via.
"""
import numpy as np
from scipy.fft import next_fast_len
from scipy.interpolate import CubicSpline
from scipy.special import j0, j1

wavelength, aperture, defocus, via = 0.365, 0.16, 60.0, 2.0
guard = 1.5
f_edge = aperture / wavelength
cell_rule = 2 * abs(defocus) * aperture


def paraxial_phase(f, z=defocus):
    return -np.pi * wavelength * z * f**2


def exact_phase(f, z=defocus):
    """Plane-wave phase over distance z, with the on-axis value removed."""
    root = np.sqrt(1 - (wavelength * f)**2)
    return 2 * np.pi * z / wavelength * (root - 1)


def via_spectrum(f):
    f = np.maximum(f, 1e-9)
    return 0.5 * via * j1(np.pi * f * via) / f


# Paraxial expansion: the remainder must scale as the fourth power of f.
def remainder(f):
    return exact_phase(f) - paraxial_phase(f)


quartic_ratio = remainder(f_edge) / remainder(f_edge / 2)
assert abs(quartic_ratio - 16) < 0.5


# Brute-force neighbour steps for every placement of the grid in the pupil.
def largest_step(cell, z):
    df = 1 / cell
    start = np.linspace(-f_edge, f_edge - df, 2001)
    step = paraxial_phase(start + df, z) - paraxial_phase(start, z)
    return np.max(np.abs(step))


def failing_cells(cells, z):
    return np.array([c for c in cells if largest_step(c, z) >= np.pi])


failing = failing_cells(np.arange(1.15, 30, 0.01), defocus)
half_gap = np.sqrt((defocus * aperture)**2 - wavelength * defocus)
low_root = defocus * aperture - half_gap
high_root = defocus * aperture + half_gap
assert abs(failing.min() - low_root) < 0.02
assert abs(failing.max() - high_root) < 0.02
assert failing.max() < cell_rule
weak_z = 10.0
assert weak_z * aperture**2 < wavelength
assert failing_cells(np.arange(1.15, 30, 0.01), weak_z).size == 0
strong_z = 600.0
strong_fail = failing_cells(np.arange(185, 195, 0.01), strong_z).max()
strong_deficit = 2 * strong_z * aperture - strong_fail
assert abs(strong_deficit - wavelength / (2 * aperture)) < 0.03

# Nonparaxial cell width from a numerical slope at the pupil edge.
h = 1e-5
slope = (exact_phase(f_edge + h) - exact_phase(f_edge - h)) / (2 * h)
cell_exact = abs(slope) / np.pi
assert np.isclose(cell_exact, cell_rule / np.sqrt(1 - aperture**2), rtol=1e-5)

# Reference field of the isolated via: radial quadrature, no FFT.
nodes, weights = np.polynomial.legendre.leggauss(400)
fq = 0.5 * f_edge * (nodes + 1)
wq = 0.5 * f_edge * weights * 2 * np.pi * fq
radii = np.linspace(0, 150, 6001)
source = wq * via_spectrum(fq) * np.exp(1j * paraxial_phase(fq))
radial_field = j0(2 * np.pi * np.outer(radii, fq)) @ source
reference = CubicSpline(radii, radial_field)
total_energy = np.sum(wq * via_spectrum(fq)**2)
peak = np.max(np.abs(radial_field)**2)


def energy_inside(radius):
    r = np.linspace(0, radius, 4001)
    return np.trapezoid(np.abs(reference(r))**2 * 2 * np.pi * r, r) \
        / total_energy if hasattr(np, "trapezoid") else \
        np.trapz(np.abs(reference(r))**2 * 2 * np.pi * r, r) / total_energy


blur_radius = defocus * aperture
inside_full = energy_inside(blur_radius + via / 2)
inside_half = energy_inside(blur_radius / 2)
assert inside_full > 0.9 and inside_half < 0.7


# FFT image field; a source tilt shifts the pupil relative to the grid.
def fft_field(cell, n, tilt=(0.0, 0.0)):
    f = np.fft.fftfreq(n, d=cell / n)
    fx, fy = np.meshgrid(f, f, indexing="ij")
    in_pupil = np.hypot(fx + tilt[0], fy + tilt[1])
    spectrum = via_spectrum(np.hypot(fx, fy)) * (in_pupil <= f_edge)
    spectrum = spectrum * np.exp(1j * paraxial_phase(in_pupil))
    return np.fft.ifft2(spectrum) * n**2 / cell**2


def pixel_count(cell):
    return next_fast_len(int(4 * f_edge * cell) + 1)


def compare(cell, copies=0):
    """Field error (rms, relative to total) and largest intensity error/peak.

    Both errors are evaluated at the image pixels only.

    copies > 0 adds displaced copies of the reference field.
    """
    n = pixel_count(cell)
    x = np.fft.fftfreq(n) * cell
    target = np.zeros((n, n), complex)
    for a in range(-copies, copies + 1):
        for b in range(-copies, copies + 1):
            r = np.hypot(x[:, None] + a * cell, x[None, :] + b * cell)
            target += reference(r)
    image = fft_field(cell, n)
    square = np.sum(np.abs(image - target)**2) * (cell / n)**2
    worst = np.max(np.abs(np.abs(image)**2 - np.abs(target)**2)) / peak
    return np.sqrt(square / total_energy), worst


factors = (0.5, 1.0, 1.5, 2.0, 4.0)
errors = {k: compare(k * cell_rule) for k in factors}
folded_error = compare(0.5 * cell_rule, copies=10)[0]
assert errors[0.5][0] > 2 * errors[1.0][0]
assert errors[0.5][0] > 3 * errors[1.5][0]
assert folded_error < 0.25 * errors[0.5][0]

# The algorithm's grid, checked on the two-dimensional samples themselves.
cell_min = cell_rule + via
cell = guard * cell_min
n = pixel_count(cell)
chosen_error = compare(cell)
assert chosen_error[0] < errors[0.5][0] / 3
assert chosen_error[1] < errors[0.5][1]


def grid_steps(width, count):
    f = np.fft.fftshift(np.fft.fftfreq(count, d=width / count))
    rho = np.hypot(f[:, None], f[None, :])
    phase, inside = paraxial_phase(rho), rho <= f_edge
    both = inside[1:] & inside[:-1]
    true = (phase[1:] - phase[:-1])[both]
    wave = np.exp(1j * phase)
    wrapped = np.angle(wave[1:] * np.conj(wave[:-1]))[both]
    return true, wrapped


true_step, wrapped_step = grid_steps(cell, n)
assert np.max(np.abs(true_step)) < 2 * np.pi * defocus * aperture / cell
assert np.max(np.abs(true_step)) < np.pi
assert np.allclose(true_step, wrapped_step, atol=1e-9)
small = 0.5 * cell_rule
bad_true, bad_wrapped = grid_steps(small, pixel_count(small))
assert np.max(np.abs(bad_true)) > np.pi
assert not np.allclose(bad_true, bad_wrapped, atol=0.1)


# Pixel rule: intensity harmonics must not change on a much finer image grid.
def harmonics(count, highest):
    c = np.fft.fft2(np.abs(fft_field(cell, count))**2) / count**2
    k = np.arange(-highest, highest + 1)
    return c[np.ix_(k, k)]


top = int(f_edge * cell)
scale = abs(harmonics(3 * n, 0)[0, 0])
fine_gap = np.max(np.abs(harmonics(n, 2 * top)
                         - harmonics(3 * n, 2 * top))) / scale
coarse_gap = np.max(np.abs(harmonics(2 * top + 1, top)
                           - harmonics(3 * n, top))) / scale
assert fine_gap < 1e-10 and coarse_gap > 1e-4

# Periodic mask: one small cell against 16 shifted copies of one via's field.
pitch = 0.5 * cell_rule
single = fft_field(4 * pitch, 128)
array = sum(np.roll(single, (32 * a, 32 * b), axis=(0, 1))
            for a in range(4) for b in range(4))
periodic = fft_field(pitch, 32)
periodic_gap = np.max(np.abs(array[:32, :32] - periodic)) \
    / np.max(np.abs(periodic))
assert periodic_gap < 1e-10

# Sizes of neglected effects; film, band and silicon data are rough inputs.
phase_gap = np.exp(1j * exact_phase(fq)) - np.exp(1j * paraxial_phase(fq))
nonparaxial_change = np.sqrt(np.sum(
    wq * via_spectrum(fq)**2 * np.abs(phase_gap)**2) / total_energy)
sigma = 0.5
large = 4 * cell_rule
n_large = pixel_count(large)
axis = np.linspace(-sigma, sigma, 11)
points = [(a * f_edge, b * f_edge) for a in axis for b in axis
          if np.hypot(a, b) <= sigma + 1e-9]
partial = sum(np.abs(fft_field(large, n_large, p))**2 for p in points)
partial_peak = np.max(partial) / len(points)
half_band = 0.003
edge_phase = abs(paraxial_phase(f_edge))
band_phase = edge_phase * half_band / wavelength
film, film_index, silicon_index = 5.0, 1.7, 6.5 + 2.7j
film_cell = 2 * film * aperture / film_index
reflection = abs((film_index - silicon_index) / (film_index + silicon_index))

print(f"wavelength: {wavelength:.3f} um")
print(f"numerical aperture: {aperture:.2f}")
print(f"defocus distance: {defocus:.1f} um")
print(f"via diameter: {via:.1f} um")
print(f"pupil edge frequency: {f_edge:.4f} 1/um")
print(f"|z| NA^2 / wavelength: {defocus * aperture**2 / wavelength:.3f}")
print(f"edge defocus phase: {edge_phase:.2f} rad")
print(f"blur radius |z| NA: {blur_radius:.2f} um")
print(f"cell rule 2|z|NA: {cell_rule:.2f} um")
print(f"failing cells, scan: {failing.min():.2f} to {failing.max():.2f} um")
print(f"failing cells, roots: {low_root:.3f} to {high_root:.3f} um")
print(f"weak defocus with no failing cell: {weak_z:.1f} um")
print(f"strong defocus tested: {strong_z:.1f} um")
print(f"its threshold lies below rule by: {strong_deficit:.2f} um")
print(f"wavelength/(2 NA): {wavelength / (2 * aperture):.3f} um")
print(f"energy within |z|NA + W/2: {inside_full:.4f}")
print(f"energy within |z|NA/2: {inside_half:.4f}")
print("cell/rule, rms field error, max pixel intensity error/peak:")
for k in factors:
    print(f"  {k:.1f}  {errors[k][0]:.4f}  {errors[k][1]:.4f}")
print(f"half-rule field error after folding: {folded_error:.4f}")
print(f"rule plus via width: {cell_min:.2f} um")
print(f"guard factor: {guard:.1f}")
print(f"chosen cell: {cell:.2f} um")
print(f"pupil spacing: {1 / cell:.5f} 1/um")
print(f"pixel count sufficient for harmonics: above {4 * f_edge * cell:.2f}")
print(f"chosen pixels per side: {n}")
print(f"pixel width: {cell / n:.4f} um")
print(f"largest step, chosen: {np.max(np.abs(true_step)) / np.pi:.4f} pi")
print(f"largest step, half rule: {np.max(np.abs(bad_true)) / np.pi:.4f} pi")
print(f"chosen-grid rms field error: {chosen_error[0]:.4f}")
print(f"chosen-grid max pixel intensity error/peak: {chosen_error[1]:.4f}")
print(f"harmonic error, chosen pixels: {fine_gap:.1e}")
print(f"harmonic error, {2 * top + 1} pixels: {coarse_gap:.1e}")
print(f"periodic pitch tested: {pitch:.2f} um")
print(f"periodic-cell field discrepancy: {periodic_gap:.1e}")
print(f"coherent peak intensity: {peak:.4f} of clear field")
print(f"peak at source fill {sigma:.1f}: {partial_peak:.4f} of clear field")
print(f"nonparaxial cell rule: {cell_exact:.2f} um")
print(f"nonparaxial edge phase change: {abs(remainder(f_edge)):.4f} rad")
print(f"nonparaxial rms field change: {nonparaxial_change:.4f}")
print(f"rough source half-band: {half_band:.3f} um")
print(f"edge phase change from band: {band_phase:.3f} rad")
print(f"axial intensity share, edge p-ray: {aperture**2:.4f}")
print(f"rough film thickness, index: {film:.1f} um, {film_index:.1f}")
print(f"extra cell width for film: {film_cell:.2f} um")
print(f"rough silicon index: {silicon_index.real:.1f}"
      f" + {silicon_index.imag:.1f}i")
print(f"single-wavelength standing-wave factors: {(1 - reflection)**2:.2f}"
      f" to {(1 + reflection)**2:.2f}")
print("verified")
```

It prints:

```
wavelength: 0.365 um
numerical aperture: 0.16
defocus distance: 60.0 um
via diameter: 2.0 um
pupil edge frequency: 0.4384 1/um
|z| NA^2 / wavelength: 4.208
edge defocus phase: 13.22 rad
blur radius |z| NA: 9.60 um
cell rule 2|z|NA: 19.20 um
failing cells, scan: 1.22 to 17.98 um
failing cells, roots: 1.218 to 17.982 um
weak defocus with no failing cell: 10.0 um
strong defocus tested: 600.0 um
its threshold lies below rule by: 1.15 um
wavelength/(2 NA): 1.141 um
energy within |z|NA + W/2: 0.9785
energy within |z|NA/2: 0.4701
cell/rule, rms field error, max pixel intensity error/peak:
  0.5  0.6647  3.7172
  1.0  0.1483  0.1559
  1.5  0.0670  0.0509
  2.0  0.0508  0.0374
  4.0  0.0325  0.0117
half-rule field error after folding: 0.0133
rule plus via width: 21.20 um
guard factor: 1.5
chosen cell: 31.80 um
pupil spacing: 0.03145 1/um
pixel count sufficient for harmonics: above 55.76
chosen pixels per side: 56
pixel width: 0.5679 um
largest step, chosen: 0.5414 pi
largest step, half rule: 1.6634 pi
chosen-grid rms field error: 0.0670
chosen-grid max pixel intensity error/peak: 0.0912
harmonic error, chosen pixels: 1.8e-16
harmonic error, 27 pixels: 1.6e-02
periodic pitch tested: 9.60 um
periodic-cell field discrepancy: 5.3e-16
coherent peak intensity: 0.0234 of clear field
peak at source fill 0.5: 0.0185 of clear field
nonparaxial cell rule: 19.45 um
nonparaxial edge phase change: 0.0857 rad
nonparaxial rms field change: 0.0239
rough source half-band: 0.003 um
edge phase change from band: 0.109 rad
axial intensity share, edge p-ray: 0.0256
rough film thickness, index: 5.0 um, 1.7
extra cell width for film: 0.94 um
rough silicon index: 6.5 + 2.7i
single-wavelength standing-wave factors: 0.13 to 2.68
verified
```
